# Reversing Light Through an Absorbing Resist Stack Can Change Its Reflectance: verification in Python

```python
"""
Result under test: reversing the illumination of an absorbing layer stack between
transparent media keeps the transmittance T, but may change the reflectance R and
the total absorptance A = 1 - R - T.  With the stack matrix [[a, b], [c, d]] and
outer admittances yl, yr:
    P = yl*a - yr*d,  Q = yl*yr*b - c,  D = yl*a + yr*d + yl*yr*b + c
    r_left = (Q + P)/D,  r_right = (Q - P)/D,  T = 4*yl*yr/|D|^2 (both directions).
Time factor exp(-i omega t); complex index n + i k; lengths in nm.
A stack is a list of (complex index, thickness), from left to right.
Left = resist side, right = chromium side.
The direct solver integrates the wave equation and uses no layer matrices.
"""
import cmath
import numpy as np
from scipy.integrate import solve_ivp, simpson

WAVELENGTH = 365.0        # nm
N_OUT = 1.47              # fused silica and matching liquid, rough
N_RESIST = 1.70           # real index of resist, rough
DILL_A, DILL_B = 0.8, 0.1  # bleachable and fixed absorption, 1/um, rough
DILL_C = 0.015            # bleaching rate, cm2/mJ, rough
D_RESIST = 500.0          # nm
N_CR = 1.5 + 2.8j         # chromium, rough
D_CR = 15.0               # nm
DOSE = 150.0              # mJ/cm2


def resist_index(alpha_per_um, wavelength=WAVELENGTH):
    return N_RESIST + 1j * alpha_per_um * wavelength * 1e-3 / (4 * np.pi)


def make_stack(alpha=DILL_A + DILL_B, d_resist=D_RESIST, n_cr=N_CR,
               wavelength=WAVELENGTH):
    return [(resist_index(alpha, wavelength), d_resist), (n_cr, D_CR)]


def wave_coefficients(index, kappa, pol):
    """u' = i k0 g v and v' = i k0 h u; u is E for s, H for p polarization."""
    eps = index**2
    if pol == "s":
        return 1.0, eps - kappa**2
    return eps, 1 - kappa**2 / eps


def layer_matrix(index, thickness, kappa=0.0, pol="s", wavelength=WAVELENGTH):
    g, h = wave_coefficients(index, kappa, pol)
    root = cmath.sqrt(g * h)
    y = root / g
    delta = 2 * np.pi / wavelength * root * thickness
    s, c = cmath.sin(delta), cmath.cos(delta)
    return np.array([[c, -1j * s / y], [-1j * y * s, c]])


def matrix_terms(stack, n_left=N_OUT, n_right=N_OUT, kappa=0.0, pol="s",
                 wavelength=WAVELENGTH):
    m = np.eye(2, dtype=complex)
    for index, thickness in stack:
        m = m @ layer_matrix(index, thickness, kappa, pol, wavelength)
    admittances = []
    for n in (n_left, n_right):
        g, h = wave_coefficients(n, kappa, pol)
        admittances.append(np.sqrt(h / g))
    yl, yr = admittances
    (a, b), (c, d) = m
    return (yl * a - yr * d, yl * yr * b - c,
            yl * a + yr * d + yl * yr * b + c, yl * yr)


def powers(stack, **options):
    """R from left, R from right, common T, from the derived formula."""
    P, Q, D, yy = matrix_terms(stack, **options)
    return np.array([abs((Q + P) / D)**2, abs((Q - P) / D)**2,
                     4 * yy / abs(D)**2])


def direct(stack, side, kappa=0.0, pol="s", points=401):
    """Integrate the wave equation; return r, t and [(z, u)] for each layer."""
    k0 = 2 * np.pi / WAVELENGTH
    g, h = wave_coefficients(N_OUT, kappa, pol)
    y_out = np.sqrt(h / g)
    edges = np.concatenate([[0.0], np.cumsum([d for _, d in stack])])
    from_left = side == "left"
    order = range(len(stack))
    if from_left:
        order = reversed(order)
    state = np.array([1.0, y_out if from_left else -y_out], dtype=complex)
    fields = {}
    for j in order:
        gj, hj = wave_coefficients(stack[j][0], kappa, pol)
        z = np.linspace(edges[j], edges[j + 1], points)
        if from_left:
            z = z[::-1]
        sol = solve_ivp(lambda _, w: np.array([1j * k0 * gj * w[1],
                                               1j * k0 * hj * w[0]]),
                        (z[0], z[-1]), state, method="DOP853", t_eval=z,
                        rtol=1e-10, atol=1e-12, max_step=10.0)
        assert sol.success
        state = sol.y[:, -1]
        fields[j] = (z[::-1], sol.y[0][::-1]) if from_left else (z, sol.y[0])
    forward = (state[0] + state[1] / y_out) / 2
    backward = (state[0] - state[1] / y_out) / 2
    incident, reflected = ((forward, backward) if from_left
                           else (backward, forward))
    scaled = [(fields[j][0], fields[j][1] / incident) for j in range(len(stack))]
    return reflected / incident, 1 / incident, scaled


def direct_powers(stack, **options):
    """R left, R right, T left, T right from direct integration."""
    rl, tl, _ = direct(stack, "left", **options)
    rr, tr, _ = direct(stack, "right", **options)
    return np.array([abs(rl)**2, abs(rr)**2, abs(tl)**2, abs(tr)**2])


def absorbed(stack, fields):
    k0 = 2 * np.pi / WAVELENGTH
    return np.array([k0 / N_OUT * (n**2).imag * simpson(abs(E)**2, x=z)
                     for (n, _), (z, E) in zip(stack, fields)])


# Main stack: direct integration against the matrix result
stack = make_stack()
r1, t1, E1 = direct(stack, "left")
r2, t2, E2 = direct(stack, "right")
R1, R2, T = powers(stack)
assert abs(t1 - t2) < 1e-7
assert np.allclose([abs(r1)**2, abs(r2)**2, abs(t1)**2], [R1, R2, T], atol=1e-7)
assert R2 - R1 > 0.05
abs1, abs2 = absorbed(stack, E1), absorbed(stack, E2)
A1, A2 = abs1.sum(), abs2.sum()
assert abs(A1 + R1 + T - 1) < 1e-6 and abs(A2 + R2 + T - 1) < 1e-6

# Closed two-layer forms against amplitudes from the direct solver
n1, n2 = stack[0][0], stack[1][0]
delta1 = 2 * np.pi * n1 * D_RESIST / WAVELENGTH
delta2 = 2 * np.pi * n2 * D_CR / WAVELENGTH
s1, c1, s2, c2 = np.sin(delta1), np.cos(delta1), np.sin(delta2), np.cos(delta2)
P = N_OUT * s1 * s2 * (n1 / n2 - n2 / n1)
Q = 1j * (s1 * c2 * (n1 - N_OUT**2 / n1) + c1 * s2 * (n2 - N_OUT**2 / n2))
D = matrix_terms(stack)[2]
assert abs(P - N_OUT * (r1 - r2) / t1) < 1e-6
assert abs(Q - N_OUT * (r1 + r2) / t1) < 1e-6
difference = 4 * (P * np.conj(Q)).real / abs(D)**2
assert abs(difference - (abs(r1)**2 - abs(r2)**2)) < 1e-7

# Cross-flux identity and passivity bound
k0 = 2 * np.pi / WAVELENGTH
overlap = sum(k0 / N_OUT * (n**2).imag * simpson(Ea * np.conj(Eb), x=z)
              for (n, _), (z, Ea), (_, Eb) in zip(stack, E1, E2))
cross = r1 * np.conj(t1) + t1 * np.conj(r2)
assert abs(cross + overlap) < 1e-6
bound_left = np.sqrt(T) * abs(np.sqrt(R1) - np.sqrt(R2))
bound_right = np.sqrt(A1 * A2)
rng = np.random.default_rng(4)
for _ in range(300):
    trial = [(rng.uniform(0.5, 3) + 1j * rng.uniform(0, 2), rng.uniform(5, 80))
             for _ in range(4)]
    Ra, Rb, Tt = powers(trial)
    room = (1 - Ra - Tt) * (1 - Rb - Tt)
    assert Tt * (np.sqrt(Ra) - np.sqrt(Rb))**2 <= room + 1e-12

# Conditions for equal reflectance, all from direct integration
lossless_cr = 1j * np.sqrt(-(N_CR**2).real)
lossless = direct_powers([(N_RESIST, D_RESIST), (lossless_cr, D_CR)])
assert abs(lossless[0] - lossless[1]) < 1e-7
assert abs(lossless[0] + lossless[2] - 1) < 1e-7
symmetric = direct_powers([stack[0], stack[1], stack[0]])
assert abs(symmetric[0] - symmetric[1]) < 1e-7
assert 1 - symmetric[0] - symmetric[2] > 0.1
half_wave = WAVELENGTH / (2 * N_RESIST)
half = direct_powers([(N_RESIST, half_wave), stack[1]])
quarter = direct_powers([(N_RESIST, half_wave / 2), stack[1]])
assert abs(half[0] - half[1]) < 1e-7 and 1 - half[0] - half[2] > 0.1
assert abs(quarter[0] - quarter[1]) > 1e-3
assert abs(quarter[2] - quarter[3]) < 1e-7

# Index-matched weak absorber in front of the bare chromium film
Rm, _, Tm = powers([stack[1]])
optical_depth = (DILL_A + DILL_B) * D_RESIST * 1e-3
weak_k = 1e-4
matched_d = optical_depth * WAVELENGTH / (4 * np.pi * weak_k)
matched = powers([(N_OUT + 1j * weak_k, matched_d), stack[1]])
limit = [Rm * np.exp(-2 * optical_depth), Rm, Tm * np.exp(-optical_depth)]
# the small index step left by weak_k changes the result at order weak_k
assert np.allclose(matched, limit, atol=2e-4)

# Oblique incidence, both polarizations
angle = 10.0
kappa = N_OUT * np.sin(np.radians(angle))
oblique = {}
for pol in "sp":
    oblique[pol] = powers(stack, kappa=kappa, pol=pol)
    check = direct_powers(stack, kappa=kappa, pol=pol)
    assert np.allclose(check[:3], oblique[pol], atol=1e-7)
    assert abs(check[2] - check[3]) < 1e-7


def expose(side, slices, steps):
    """Bleach the resist from one side; return final stack and remaining PAC."""
    pac = np.ones(slices)
    h = D_RESIST / slices

    def current():
        return [(resist_index(DILL_A * m + DILL_B), h) for m in pac] + [stack[1]]

    for _ in range(steps):
        layers = current()
        halves = [layer_matrix(n, h / 2) for n, _ in layers[:-1]]
        t = 2 * N_OUT / matrix_terms(layers)[2]
        E = np.zeros(slices, dtype=complex)
        if side == "left":
            state = layer_matrix(*stack[1]) @ np.array([t, N_OUT * t])
            order = range(slices - 1, -1, -1)
        else:
            state = np.array([t, -N_OUT * t])
            halves = [np.linalg.inv(m) for m in halves]
            order = range(slices)
        for j in order:
            state = halves[j] @ state
            E[j] = state[0]
            state = halves[j] @ state
        intensity = N_RESIST * abs(E)**2 / N_OUT
        pac = pac * np.exp(-DILL_C * intensity * DOSE / steps)
    return current(), pac.mean()


bleached = {}
for side in ("left", "right"):
    coarse, _ = expose(side, 30, 100)
    fine, pac_mean = expose(side, 60, 200)
    T_fine = powers(fine)[2]
    assert abs(powers(coarse)[2] - T_fine) < 2e-3
    frozen = direct_powers(coarse, points=5)
    assert abs(frozen[2] - frozen[3]) < 1e-7
    bleached[side] = (T_fine, pac_mean)
assert abs(bleached["left"][0] - bleached["right"][0]) > 0.005

# Sizes of neglected effects
scan = np.array([powers(make_stack(d_resist=d)) for d in np.linspace(440, 560, 241)])
assert np.all(scan[:, 1] > scan[:, 0])
band = np.mean([powers(make_stack(wavelength=w), wavelength=w)
                for w in np.linspace(360, 370, 41)], axis=0)
face = ((N_OUT - 1) / (N_OUT + 1))**2


def with_air_faces(Rf, Rb, Tr):
    """Incoherent thick plates: add one air face behind and one in front."""
    R_in = Rf + Tr**2 * face / (1 - Rb * face)
    T_in = Tr * (1 - face) / (1 - Rb * face)
    return (face + (1 - face)**2 * R_in / (1 - face * R_in),
            (1 - face) * T_in / (1 - face * R_in))


air1, air2 = with_air_faces(R1, R2, T), with_air_faces(R2, R1, T)
assert abs(air1[1] - air2[1]) < 1e-12


def show(label, values):
    print(f"{label}: R_resist={values[0]:.4f} R_Cr={values[1]:.4f} T={values[2]:.4f}")


print(f"wavelength = {WAVELENGTH:.0f} nm; outer index = {N_OUT:.2f}")
print(f"resist index = {n1.real:.2f} + {n1.imag:.5f}i; thickness = {D_RESIST:.0f} nm")
print(f"chromium index = {n2.real:.2f} + {n2.imag:.2f}i; thickness = {D_CR:.0f} nm")
print(f"Dill A = {DILL_A} /um, B = {DILL_B} /um, C = {DILL_C} cm2/mJ")
print(f"phase thickness resist = {delta1:.5f} rad; chromium = {delta2:.5f} rad")
print(f"resist sin = {s1:.5f}; cos = {c1:.5f}")
print(f"chromium sin = {s2:.5f}; cos = {c2:.5f}")
print(f"P = {P:.5f}; Q = {Q:.5f}; D = {D:.5f}")
print(f"Re(P Q*) = {(P * np.conj(Q)).real:.5f}; |D|^2 = {abs(D)**2:.5f}")
show("main stack", (R1, R2, T))
print(f"direct T from resist side = {abs(t1)**2:.8f}; Cr side = {abs(t2)**2:.8f}")
print(f"R_resist - R_Cr = {difference:.4f}")
print(f"total absorptance: resist side = {A1:.4f}; Cr side = {A2:.4f}")
print(f"lit from resist side: absorbed in resist = {abs1[0]:.4f}; in Cr = {abs1[1]:.4f}")
print(f"lit from Cr side: absorbed in resist = {abs2[0]:.4f}; in Cr = {abs2[1]:.4f}")
print(f"resist absorption ratio, resist side/Cr side = {abs1[0] / abs2[0]:.3f}")
print(f"passivity bound: left member = {bound_left:.4f}; right member = {bound_right:.4f}")
print(f"bare Cr film: R = {Rm:.4f}; T = {Tm:.4f}; optical depth of resist = {optical_depth:.3f}")
show("index-matched limit formula", limit)
show("index-matched weak absorber, computed", matched)
show("lossless stack", lossless)
show("symmetric resist/Cr/resist", symmetric)
print(f"half-wave thickness of lossless resist = {half_wave:.2f} nm")
show("half-wave lossless resist on Cr", half)
show("quarter-wave lossless resist on Cr", quarter)
print(f"bleaching dose = {DOSE:.0f} mJ/cm2")
for side, name in (("left", "resist"), ("right", "Cr")):
    print(f"after exposure from {name} side: T = {bleached[side][0]:.4f}; "
          f"mean PAC left = {bleached[side][1]:.3f}")
show("fully bleached resist", powers(make_stack(alpha=DILL_B)))
show("Cr k lower by 0.4", powers(make_stack(n_cr=N_CR - 0.4j)))
show("Cr k higher by 0.4", powers(make_stack(n_cr=N_CR + 0.4j)))
show("resist 440-560 nm, minima", scan.min(axis=0))
show("resist 440-560 nm, maxima", scan.max(axis=0))
show("liquid index higher by 0.02", powers(stack, n_left=N_OUT + 0.02))
show(f"{angle:.0f} deg in silica, s", oblique["s"])
show(f"{angle:.0f} deg in silica, p", oblique["p"])
show("mean over 360-370 nm", band)
print(f"air-silica face reflectance = {face:.4f}")
show("with both outer air faces", (air1[0], air2[0], air1[1]))
print("checks complete")
```

It prints:

```
wavelength = 365 nm; outer index = 1.47
resist index = 1.70 + 0.02614i; thickness = 500 nm
chromium index = 1.50 + 2.80i; thickness = 15 nm
Dill A = 0.8 /um, B = 0.1 /um, C = 0.015 cm2/mJ
phase thickness resist = 14.63208+0.22500j rad; chromium = 0.38732+0.72300j rad
resist sin = 0.90238-0.10777j; cos = -0.48702-0.19968j
chromium sin = 0.48080+0.72931j; cos = 1.17865-0.29750j
P = 1.38474-2.15978j; Q = 0.95545+1.89033j; D = -3.88788-6.08289j
Re(P Q*) = -2.75964; |D|^2 = 52.11719
main stack: R_resist=0.1065 R_Cr=0.3183 T=0.1658
direct T from resist side = 0.16584930; Cr side = 0.16584930
R_resist - R_Cr = -0.2118
total absorptance: resist side = 0.7277; Cr side = 0.5159
lit from resist side: absorbed in resist = 0.4257; in Cr = 0.3020
lit from Cr side: absorbed in resist = 0.0947; in Cr = 0.4212
resist absorption ratio, resist side/Cr side = 4.496
passivity bound: left member = 0.0969; right member = 0.6127
bare Cr film: R = 0.2884; T = 0.2523; optical depth of resist = 0.450
index-matched limit formula: R_resist=0.1172 R_Cr=0.2884 T=0.1609
index-matched weak absorber, computed: R_resist=0.1172 R_Cr=0.2884 T=0.1609
lossless stack: R_resist=0.3789 R_Cr=0.3789 T=0.6211
symmetric resist/Cr/resist: R_resist=0.1178 R_Cr=0.1178 T=0.1093
half-wave thickness of lossless resist = 107.35 nm
half-wave lossless resist on Cr: R_resist=0.2884 R_Cr=0.2884 T=0.2523
quarter-wave lossless resist on Cr: R_resist=0.2130 R_Cr=0.3247 T=0.2790
bleaching dose = 150 mJ/cm2
after exposure from resist side: T = 0.2370; mean PAC left = 0.164
after exposure from Cr side: T = 0.1938; mean PAC left = 0.612
fully bleached resist: R_resist=0.2386 R_Cr=0.3238 T=0.2481
Cr k lower by 0.4: R_resist=0.0811 R_Cr=0.2534 T=0.2053
Cr k higher by 0.4: R_resist=0.1330 R_Cr=0.3853 T=0.1322
resist 440-560 nm, minima: R_resist=0.0643 R_Cr=0.2925 T=0.1575
resist 440-560 nm, maxima: R_resist=0.1376 R_Cr=0.3207 T=0.1822
liquid index higher by 0.02: R_resist=0.1048 R_Cr=0.3171 T=0.1662
10 deg in silica, s: R_resist=0.0929 R_Cr=0.3252 T=0.1651
10 deg in silica, p: R_resist=0.0916 R_Cr=0.3154 T=0.1685
mean over 360-370 nm: R_resist=0.1064 R_Cr=0.3180 T=0.1659
air-silica face reflectance = 0.0362
with both outer air faces: R_resist=0.1364 R_Cr=0.3363 T=0.1565
checks complete
```
